# Spin–orbit sum rule for L3/L2 white lines and platinum's weak L2 line: a numerical check

```python
# Thole-van der Laan rule for isotropic 2p -> d absorption (hbar = 1).
# nh = d holes, r = -<sum_i l_i.s_i>/nh, I3, I2 = integrated L3, L2 white lines:
#   I3 ~ nh(2+r)/3,  I2 ~ nh(1-r)/3;  I2 ~ (5/6) n32,  I3 ~ n52 + n32/6.
# M^j = sum_q C_q P_j C_q^+ is the edge operator on the valence shell, Delta the 2p
# splitting, zeta the valence spin-orbit constant, R radial dipole integrals, W band width.
import numpy as np, itertools
from math import factorial
from scipy.special import lpmv, expit
from scipy.linalg import solve_triangular, block_diag
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.sparse import csr_matrix
from scipy.constants import alpha, physical_constants
from pyscf.dft import libxc
HA = physical_constants['Hartree energy in eV'][0]; C = 1/alpha
rng = np.random.default_rng(1)

# ---------- angular algebra, Gaunt coefficients by quadrature ----------
xg, wg = np.polynomial.legendre.leggauss(20)
def theta(l, m):
    a = abs(m)
    if a > l: return 0*xg
    return np.sqrt((2*l+1)/2*factorial(l-a)/factorial(l+a))*lpmv(a, l, xg)*((-1)**a if m < 0 else 1)
def gaunt(k, l1, l2):
    return np.array([[np.sqrt(2/(2*k+1))*np.sum(wg*theta(l1, a)*theta(k, a-b)*theta(l2, b))
                      for b in range(-l2, l2+1)] for a in range(-l1, l1+1)])
def Cq(l1, l2):
    g = gaunt(1, l1, l2); d = np.arange(-l1, l1+1)[:, None]-np.arange(-l2, l2+1)[None, :]
    return [np.kron(g*(d == q), np.eye(2)) for q in (-1, 0, 1)]
def lops(l):
    m = np.arange(-l, l+1.)
    return np.diag(m), np.diag(np.sqrt(l*(l+1)-m[:-1]*(m[:-1]+1)), -1)
sz, sp = np.diag([.5, -.5]), np.array([[0, 1.], [0, 0]])
def ls(l):
    z, p = lops(l)
    return np.kron(z, sz)+.5*(np.kron(p, sp.T)+np.kron(p.T, sp))
def proj(l, up):
    w, v = np.linalg.eigh(ls(l)); v = v[:, (w > -.25) == up]
    return v@v.T
def edge(l, lc, up): return sum(c@proj(lc, up)@c.T for c in Cq(l, lc))
for lc in (1, 2, 3):
    l = lc+1; one = np.eye(4*l+2)
    low = l/(2*l+1)*lc/(2*lc+1)*(one-2*ls(l)/l)
    assert np.allclose(edge(l, lc, False), low, atol=1e-12)
    assert np.allclose(edge(l, lc, True), l/(2*l+1)*one-low, atol=1e-12)
def strength(a, b): return sum(np.sum((proj(*a)@c@proj(*b))**2) for c in Cq(a[0], b[0]))
for big, small in [(((2, False), (1, False)), ((1, True), (0, True))),
                   (((2, True), (1, True)), ((3, False), (2, False))),
                   (((2, False), (1, True)), ((1, True), (2, False)))]:
    assert abs(strength(*big)-strength(*small)) < 1e-12   # small-component angular factor
LS, P5, P3 = ls(2), proj(2, True), proj(2, False)
M2, M3 = edge(2, 1, False), edge(2, 1, True)
tot = (M2+M3)[0, 0]; s2, s3 = edge(0, 1, False)[0, 0], edge(0, 1, True)[0, 0]
assert abs(s2-1/3) < 1e-12 and abs(s3-2/3) < 1e-12
print(f"angular strength per hole: d {tot:.4f}; s from L2 {s2:.4f}, from L3 {s3:.4f}")
print(f"L2 share: d3/2 hole {np.trace(M2@P3)/4/tot:.4f}, d5/2 hole {abs(np.trace(M2@P5))/6/tot:.4f}")

# ---------- radial Dirac solver, kinetically balanced Gaussians ----------
x = np.linspace(np.log(1e-8), np.log(60), 2000); h = x[1]-x[0]; r = np.exp(x); w = r*h; sw = np.sqrt(w)
expo = 0.01*1.8**np.arange(40); NB = len(expo); basis = {}
for kap in (-1, 1, -2, 2, -3, 3, -4):
    l = kap if kap > 0 else -kap-1
    P = r**(l+1)*np.exp(-expo[:, None]*r*r); DP = ((l+1+kap)/r-2*expo[:, None]*r)*P
    nrm = np.sqrt((P*P)@w)[:, None]
    QL, RL = np.linalg.qr((P/nrm*sw).T); QS, RS = np.linalg.qr((DP/nrm*sw).T)
    basis[kap] = QL, QS, C*solve_triangular(RL, RS.T, trans='T').T
def dirac(kap, V):
    QL, QS, D = basis[kap]
    H = np.block([[QL.T@(V[:, None]*QL), D.T], [D, QS.T@((V-2*C*C)[:, None]*QS)]])
    e, v = np.linalg.eigh(H)
    assert e[NB] > -C*C > e[NB-1]
    return e[NB:NB+7], (QL@v[:NB, NB:NB+7]).T/sw, (QS@v[NB:, NB:NB+7]).T/sw
def cum(f):
    g = np.gradient(f, h)
    return np.concatenate([[0], np.cumsum(f[1:]+f[:-1])*h/2])-h*h/12*(g-g[0])
def Yk(g, k): return cum(g*r**(k+1))/r**(k+1)+r**k*cum((g/r**k)[::-1])[::-1]
def pair(a, b): return a[1]*b[1]+a[2]*b[2]
def dip(a, b): return abs(np.sum(w*r*pair(a, b)))
# tolerance reflects the r^gamma cusp of a point nucleus in a Gaussian basis
for kap, n in ((1, 2), (-2, 2), (2, 3), (-3, 3)):
    za = 78*alpha; ex = C*C*((1+(za/(n-abs(kap)+np.sqrt(kap*kap-za*za)))**2)**-.5-1)
    assert abs(dirac(kap, -78/r)[0][0]/ex-1) < 1e-4
ref = quad(lambda t: t**6*np.exp(-5*t/6)*4/(81*np.sqrt(30)*2*np.sqrt(6)), 0, 200)[0]/5
hy = {k: [a[0] for a in dirac(k, -5/r)] for k in (1, -2, 2, -3)}
for a, b in ((1, 2), (-2, 2), (-2, -3)):
    assert abs(dip(hy[a], hy[b])/ref-1) < 3e-3            # (Z alpha)^2 corrections allowed
def atom(Z, conf):
    Vs = np.minimum(Z*(1-1/(1+0.53625*r*Z**(1/3)/0.8853)**2), Z-1.)/r
    wt = r*np.exp(-r/5); Vh, Rh = [], []
    for it in range(150):
        sol = {}; orb = {}; dens = 0*r
        for n, l, f in conf:
            for kap, sh in ((-l-1, (l+1)/(2*l+1)), (l, l/(2*l+1))):
                if kap == 0: continue
                if kap not in sol: sol[kap] = dirac(kap, Vs-Z/r)
                o = orb[n, kap] = [a[n-l-1] for a in sol[kap]]
                dens = dens+f*sh*pair(o, o)
        R = Yk(dens, 0)+libxc.eval_xc('lda,vwn', dens/(4*np.pi*r*r), spin=0, deriv=1)[1][0]-Vs
        if np.max(abs(R*wt)) < 1e-6:
            assert abs(dens@w-Z) < 1e-8
            return orb
        Vh = (Vh+[Vs])[-7:]; Rh = (Rh+[R])[-7:]; Vs = Vs+.3*R
        if it > 3:
            dV, dR = np.diff(Vh, axis=0), np.diff(Rh, axis=0)
            Vs = Vs-np.linalg.lstsq((dR*wt).T, R*wt, rcond=1e-10)[0]@(dV+.3*dR)
    raise AssertionError("SCF not converged")
core = [(1, 0, 2), (2, 0, 2), (2, 1, 6), (3, 0, 2), (3, 1, 6)]
confs = {'Pt': (78, core+[(3, 2, 10), (4, 0, 2), (4, 1, 6), (4, 2, 10), (4, 3, 14), (5, 0, 2),
                          (5, 1, 6), (5, 2, 9), (6, 0, 1)], 5),
         'Ni': (28, core+[(3, 2, 9), (4, 0, 1)], 3)}
A = {}
for el, (Z, conf, n) in confs.items():
    o = atom(Z, conf); p1, p3, d3, d5, s = o[2, 1], o[2, -2], o[n, 2], o[n, -3], o[n+1, -1]
    sl = lambda a, b, c, d, k: HA*np.sum(w*pair(a, b)*Yk(pair(c, d), k))
    a = A[el] = dict(D=HA*(p3[0]-p1[0]), z=.4*HA*(d5[0]-d3[0]), w2=HA*(d3[0]-p1[0]), w3=HA*(d5[0]-p3[0]),
        R13=dip(p1, d3), R33=dip(p3, d3), R35=dip(p3, d5), F2=sl(d5, d5, d5, d5, 2), F4=sl(d5, d5, d5, d5, 4),
        Fp=sl(p3, p3, d5, d5, 2), G1=sl(p3, d5, p3, d5, 1), G3=sl(p3, d5, p3, d5, 3), Gs=sl(d5, s, d5, s, 2))
    print(f"{el} eps 2p1/2 {p1[0]*HA:.1f}, 2p3/2 {p3[0]*HA:.1f}, Delta {a['D']:.2f} eV")
    print(f"{el} eps d3/2 {d3[0]*HA:.3f}, d5/2 {d5[0]*HA:.3f}, zeta {a['z']:.4f} eV")
    print(f"{el} omega L2 {a['w2']:.1f}, L3 {a['w3']:.1f} eV; k<r>_2p3/2 {a['w3']/HA/C*dip(p3, p3):.3f}")
    print(f"{el} R(1/2,3/2) {a['R13']:.4e}, R(3/2,3/2) {a['R33']:.4e}, R(3/2,5/2) {a['R35']:.4e} bohr")
    print(f"{el} R13^2/R35^2 {(a['R13']/a['R35'])**2:.4f}; with omega {a['w2']/a['w3']*(a['R13']/a['R35'])**2:.4f}")
    print(f"{el} R(2p1/2,s) {dip(p1, s):.3e} bohr; L2(s hole)/L3(d5/2 hole) {s2*dip(p1, s)**2/(tot*a['R35']**2):.4f}")
    print(f"{el} F2dd {a['F2']:.3f}, F4dd {a['F4']:.3f}, F2pd {a['Fp']:.3f}, G1 {a['G1']:.3f}, G3 {a['G3']:.3f} eV")

# j-dependent radial integrals, random hole density matrix with 3/2-5/2 coherences
a = A['Pt']; X = rng.normal(size=(10, 10))+1j*rng.normal(size=(10, 10)); rho = X@X.conj().T
n3, n5 = np.trace(rho@P3).real, np.trace(rho@P5).real
T2 = [a['R13']*(P3+7*P5)@c@proj(1, False) for c in Cq(2, 1)]
T3 = [(a['R33']*P3+a['R35']*P5)@c@proj(1, True) for c in Cq(2, 1)]
I2, I3 = (sum(np.trace(t.T@rho@t).real for t in T) for T in (T2, T3))
assert abs(I2/(.4*5/6*a['R13']**2*n3)-1) < 1e-10
assert abs(I3/(.4*(a['R35']**2*n5+a['R33']**2*n3/6))-1) < 1e-10

# free atom d9 s: hole spin-orbit plus d-s exchange
ss = np.kron(np.eye(5), np.kron(sz, sz)+.5*(np.kron(sp, sp.T)+np.kron(sp.T, sp)))
e, v = np.linalg.eigh(-a['z']*np.kron(LS, np.eye(2))-.4*a['Gs']*ss); g = v[:, e < e[0]+1e-9]
rat = np.trace(g.T@np.kron(LS, np.eye(2))@g)/g.shape[1]
assert g.shape[1] == 7 and abs(rat-1) < 1e-10 and abs(np.trace(g.T@np.kron(M2, np.eye(2))@g)) < 1e-12
print(f"Pt d9s: G2(ds) {a['Gs']:.3f} eV, degeneracy {g.shape[1]}, r {rat:.4f}, next level {e[7]-e[0]:.3f} eV")

# ---------- many-body 2p6 d8 -> 2p5 d9 (14 electrons in 16 spin orbitals) ----------
dets = [sum(1 << i for i in c) for c in itertools.combinations(range(16), 14)]
ix = {d: i for i, d in enumerate(dets)}; E = np.zeros((16, 16, 120, 120))
sgn = lambda d, i: (-1)**bin(d & ((1 << i)-1)).count('1')
for d in dets:
    for k in range(16):
        if d >> k & 1:
            d1 = d ^ (1 << k)
            for i in range(16):
                if not d1 >> i & 1: E[i, k, ix[d1 | 1 << i], ix[d]] = sgn(d, k)*sgn(d1, i)
Ea, Eb = csr_matrix(E.reshape(256, -1)), csr_matrix(E.transpose(2, 0, 1, 3).reshape(120, -1))
one = lambda m: np.tensordot(m, E, 2)
mm = np.repeat([-1, 0, 1, -2, -1, 0, 1, 2], 2); dd = np.arange(16) >= 6; pp = ~dd
mc = (mm[:, None, None, None]+mm[None, :, None, None]) == (mm[None, None, :, None]+mm[None, None, None, :])
msk = lambda i, j, k, l: np.einsum('i,j,k,l->ijkl', 1.*i, 1.*j, 1.*k, 1.*l)
def coulomb(k, mask):
    c = np.kron(np.block([[gaunt(k, 1, 1), gaunt(k, 1, 2)], [gaunt(k, 2, 1), gaunt(k, 2, 2)]]), np.eye(2))
    U = np.einsum('ik,lj->ijkl', c, c)*mc*mask
    B = (Ea.T@U.transpose(0, 2, 1, 3).reshape(256, 256).T).T.reshape(-1, 120)
    return .5*(Eb@B-one(np.einsum('ijjl->il', U)))
gm = msk(pp, dd, dd, pp)+msk(dd, pp, pp, dd)
op = dict(F2=coulomb(2, msk(dd, dd, dd, dd)), F4=coulomb(4, msk(dd, dd, dd, dd)),
          Fp=coulomb(2, msk(pp, dd, pp, dd)+msk(dd, pp, dd, pp)), G1=coulomb(1, gm), G3=coulomb(3, gm))
jp = lambda l: np.kron(lops(l)[1], np.eye(2))+np.kron(np.eye(2*l+1), sp)
Jp = one(block_diag(jp(1), jp(2)))
for m in op.values(): assert np.allclose(m, m.T) and np.allclose(m@Jp, Jp@m)
npo = np.array([bin(d & 63).count('1') for d in dets]); gi, fi = np.where(npo == 6)[0], np.where(npo == 5)[0]
II, FF = np.ix_(gi, gi), np.ix_(fi, fi)
e = np.linalg.eigvalsh((9*op['F2']+6*op['F4'])[II]); e -= e[0]
assert np.sum(e < 1e-9) == 21 and np.sum(abs(e-15*(9/49-30/441)) < 1e-9) == 9   # 3F-3P = 15B
LSd, LSp = one(block_diag(np.zeros((6, 6)), LS)), one(block_diag(ls(1), np.zeros((10, 10))))
cf = np.diag([1., -4, 6, -4, 1]); cf[0, 4] = cf[4, 0] = 5
CF = one(block_diag(np.zeros((6, 6)), np.kron(cf, np.eye(2))))/10
Tq = []
for c in Cq(2, 1):
    m = np.zeros((16, 16)); m[6:, :6] = c; Tq.append(one(m)[np.ix_(fi, gi)])
Ph = (LSp[FF]+.5*np.eye(60))/1.5
def spectrum(a, tenDq, pd=1., scale=1., g=None):
    H = a['F2']*op['F2']+a['F4']*op['F4']+pd*sum(a[k]*op[k] for k in ('Fp', 'G1', 'G3'))+a['z']*LSd+tenDq*CF
    if g is None:
        e, v = np.linalg.eigh(H[II]); g = v[:, e < e[0]+1e-8]
    rr = -np.trace(g.conj().T@LSd[II]@g).real/g.shape[1]/2
    e, v = np.linalg.eigh(H[FF]+scale*a['D']/1.5*LSp[FF])
    assert np.argmax(np.diff(e)) == 39
    phi = np.hstack([t@g for t in Tq]); I = np.sum(abs(v.T@phi)**2, axis=1)
    assert abs(I.sum()/g.shape[1]-.8) < 1e-10
    first = -2*np.trace(phi.conj().T@Ph@H[FF]@(phi-Ph@phi)).real/(scale*a['D'])/I.sum()
    return rr, I[:40].sum()/I.sum(), first
for el, dq in (('Pt', 3.), ('Ni', 1.)):
    gr = rng.normal(size=(45, 1))+1j*rng.normal(size=(45, 1)); gr /= np.linalg.norm(gr)
    for g in (None, gr):
        rr, B, _ = spectrum(A[el], dq, pd=0., g=g); assert abs(B-(2+rr)/3) < 1e-10
    rr, B, f1 = spectrum(A[el], dq, scale=50.); assert abs((B-(2+rr)/3)/f1-1) < .05
    rr, B, f1 = spectrum(A[el], dq); A[el]['leak'] = B-(2+rr)/3
    print(f"{el} d8, 10Dq {dq:.0f} eV: r {rr:.4f}, B rule {(2+rr)/3:.5f}, B spectrum {B:.5f}")
    print(f"{el} d8: leakage {A[el]['leak']:.3e}, first order {f1:.3e}, apparent r {3*B-2:.4f}")
assert abs(A['Pt']['leak']) < 1e-3 and abs(A['Ni']['leak']) > 10*abs(A['Pt']['leak'])

# ---------- canonical fcc d band with spin-orbit coupling ----------
lz, lp = lops(2); Lv = [(lp+lp.T)/2, (lp-lp.T)/2j, lz]
Rv = np.array([t for t in itertools.product(range(-4, 5), repeat=3)
               if sum(t) % 2 == 0 and 0 < np.dot(t, t) <= 18], float); hop = []
for t in Rv:
    u = np.linalg.eigh(sum(c*L for c, L in zip(t/np.linalg.norm(t), Lv)))[1]
    hop.append((u*np.array([-1., 4, -6, 4, -1]))@u.conj().T*(t@t/2)**-2.5)
hop = np.array(hop); H0 = lambda k: np.tensordot(np.cos(np.pi*k@Rv.T), hop, 1)
def mesh(N):
    t = np.array(list(itertools.combinations_with_replacement(range(N), 3)))
    return H0((t+.5)/N), np.array([(0, 1, 3, 6)[len(set(q))] for q in t])/N**3
ms = {N: mesh(N) for N in (16, 24, 32)}
e0 = np.linalg.eigvalsh(np.concatenate([ms[32][0], H0(np.array([[0, 0, 1.], [.5, 0, 1], [.5, .5, .5]]))]))
W0 = e0.max()-e0.min()
spin = lambda m: np.einsum('kab,st->kasbt', m, np.eye(2)).reshape(-1, 10, 10)
def band(z, W, nhs, N):
    e, v = np.linalg.eigh(spin(ms[N][0])*W/W0+z*LS); wk = ms[N][1][:, None]; kT = .005*W
    ev = [(v.conj()*(m@v)).sum(1).real for m in (LS, P3, P5, M2, M3)]; out = []
    for nh in nhs:
        mu = brentq(lambda m: np.sum(wk*expit((e-m)/kT))-nh, e.min(), e.max()+W, xtol=1e-14)
        f = expit((mu-e)/kT); F = mu*(10-nh)-kT*np.sum(wk*np.logaddexp(0, (mu-e)/kT))
        out.append([-np.sum(wk*f*ev[0])/nh]+[np.sum(wk*(1-f)*q) for q in ev[1:]]+[F])
    return np.array(out)
dF = (band(.071, 1, [.5], 16)[0, 5]-band(.069, 1, [.5], 16)[0, 5])/.002
assert abs(dF+.5*band(.07, 1, [.5], 16)[0, 0]) < 1e-4
zs = [0, 1e-4, 2e-4, .02, .05, .1, .2, 20]; rs = np.array([band(z, 1, [.5, 1], 16)[:, 0] for z in zs])
assert np.all(abs(rs[0]) < 1e-10) and np.all(np.diff(rs, axis=0) > 0)
assert np.all(abs(rs[2]/rs[1]-2) < .05) and np.all(abs(rs[-1]-1) < 1e-2)
print(f"band: {len(Rv)} neighbours, kT = 0.005 W; dF/dzeta at zeta/W 0.07, nh 0.5: {dF:.4f}")
for z, q in zip(zs[3:], rs[3:]): print(f"zeta/W {z:5.2f}: r(nh 0.5) {q[0]:.3f}, r(nh 1) {q[1]:.3f}")
HX = H0(np.array([[0, 0, 1.]])); xv = np.array([1, 0, 0, 0, 1])/np.sqrt(2)
gap = (HX[0, 3, 3]-xv@HX[0]@xv).real/W0
print(f"X5-X2 gap delta/W {gap:.4f}")
res = {}
for el, W in (('Pt', 8.), ('Ni', 4.)):
    a = A[el]; z = a['z']; v = np.linalg.eigh(spin(HX)[0]*W/W0+z*LS)[1][:, -1]
    th = .5*np.arctan2(np.sqrt(2)*z, z/2+gap*W); rX = .5*np.cos(th)**2+np.sin(2*th)/np.sqrt(2)
    rn = (v.conj()@LS@v).real; assert abs(rn-rX) < 1.2*z/W
    print(f"{el} W {W:.0f} eV, zeta/W {z/W:.4f}, delta {gap*W:.3f} eV; r_X two-level {rX:.3f}, full {rn:.3f}")
    b = band(z, W, [.5, 1], 32); assert np.all(abs(b[:, 0]-band(z, W, [.5, 1], 24)[:, 0]) < .01)
    for nh, (rr, n3, n5, I2, I3, _) in zip((.5, 1), b):
        assert abs(I2/I3-(1-rr)/(2+rr)) < 1e-9
        y = a['w2']*5/6*a['R13']**2*n3/(a['w3']*(a['R35']**2*n5+a['R33']**2*n3/6)); res[el, nh] = y
        print(f"{el} nh {nh}: r {rr:.3f}, n3/2 {n3:.3f}, n5/2 {n5:.3f}, B {I3/(I2+I3):.3f}, L3/L2 {I3/I2:.2f}")
        print(f"{el} nh {nh}: L2/L3 rule {I2/I3:.3f}, Dirac radial {y:.3f}, apparent r {(1-2*y)/(1+y):.3f}")
assert res['Pt', .5] < res['Ni', .5] < .5 and res['Pt', 1] < res['Ni', 1]
print("verified")
```

It prints:

```
angular strength per hole: d 0.4000; s from L2 0.3333, from L3 0.6667
L2 share: d3/2 hole 0.8333, d5/2 hole 0.0000
Pt eps 2p1/2 -13169.1, 2p3/2 -11441.7, Delta 1727.35 eV
Pt eps d3/2 -7.220, d5/2 -5.881, zeta 0.5356 eV
Pt omega L2 13161.8, L3 11435.8 eV; k<r>_2p3/2 0.207
Pt R(1/2,3/2) 4.6349e-03, R(3/2,3/2) 5.0610e-03, R(3/2,5/2) 5.0575e-03 bohr
Pt R13^2/R35^2 0.8399; with omega 0.9666
Pt R(2p1/2,s) 5.669e-04 bohr; L2(s hole)/L3(d5/2 hole) 0.0105
Pt F2dd 7.154, F4dd 4.650, F2pd 0.787, G1 0.683, G3 0.406 eV
Ni eps 2p1/2 -850.1, 2p3/2 -832.6, Delta 17.45 eV
Ni eps d3/2 -5.054, d5/2 -4.835, zeta 0.0878 eV
Ni omega L2 845.0, L3 827.8 eV; k<r>_2p3/2 0.048
Ni R(1/2,3/2) 1.1484e-01, R(3/2,3/2) 1.1774e-01, R(3/2,5/2) 1.1699e-01 bohr
Ni R13^2/R35^2 0.9636; with omega 0.9837
Ni R(2p1/2,s) 9.485e-03 bohr; L2(s hole)/L3(d5/2 hole) 0.0055
Ni F2dd 10.331, F4dd 6.331, F2pd 6.284, G1 4.639, G3 2.636 eV
Pt d9s: G2(ds) 2.681 eV, degeneracy 7, r 1.0000, next level 0.436 eV
Pt d8, 10Dq 3 eV: r 0.3980, B rule 0.79932, B spectrum 0.79934
Pt d8: leakage 1.979e-05, first order 1.978e-05, apparent r 0.3980
Ni d8, 10Dq 1 eV: r 0.1906, B rule 0.73021, B spectrum 0.75083
Ni d8: leakage 2.062e-02, first order 1.823e-02, apparent r 0.2525
band: 176 neighbours, kT = 0.005 W; dF/dzeta at zeta/W 0.07, nh 0.5: -0.2694
zeta/W  0.02: r(nh 0.5) 0.176, r(nh 1) 0.155
zeta/W  0.05: r(nh 0.5) 0.412, r(nh 1) 0.361
zeta/W  0.10: r(nh 0.5) 0.671, r(nh 1) 0.611
zeta/W  0.20: r(nh 0.5) 0.874, r(nh 1) 0.832
zeta/W 20.00: r(nh 0.5) 1.000, r(nh 1) 1.000
X5-X2 gap delta/W 0.0649
Pt W 8 eV, zeta/W 0.0670, delta 0.520 eV; r_X two-level 0.920, full 0.924
Pt nh 0.5: r 0.522, n3/2 0.096, n5/2 0.404, B 0.841, L3/L2 5.27
Pt nh 0.5: L2/L3 rule 0.190, Dirac radial 0.183, apparent r 0.535
Pt nh 1: r 0.459, n3/2 0.216, n5/2 0.784, B 0.820, L3/L2 4.55
Pt nh 1: L2/L3 rule 0.220, Dirac radial 0.213, apparent r 0.474
Ni W 4 eV, zeta/W 0.0219, delta 0.260 eV; r_X two-level 0.749, full 0.757
Ni nh 0.5: r 0.193, n3/2 0.161, n5/2 0.339, B 0.731, L3/L2 2.72
Ni nh 0.5: L2/L3 rule 0.368, Dirac radial 0.362, apparent r 0.203
Ni nh 1: r 0.170, n3/2 0.332, n5/2 0.668, B 0.723, L3/L2 2.61
Ni nh 1: L2/L3 rule 0.383, Dirac radial 0.376, apparent r 0.180
verified
```
